**Critical misfit of a Frenkel-Kontorova liner row**

The program tests the threshold f_c = (2/π)√(2W/(ka²)), below which a liner row has its lowest energy in registry. Here a is the substrate period, k the spring constant, W the substrate barrier, and f = (b−a)/a the misfit of a row with natural spacing b. Relaxed discrete chains are used to assert the wall energy, its leading lattice correction, the change of sign at the threshold and the wall lattice above it. Further assertions cover the metastable limit of a free chain, the transverse-strain factor, the (111) potential, the partial-wall energy and the half-space stiffness. For rough typical inputs on Cu(111), the row model gives f_c = 9.04% for Co and 6.47% for Ru, against misfits of −1.95% and 5.86%, so both stay in registry. Separately computed factors for two-dimensional stress, partial walls, substrate compliance and Morse bonds, multiplied as if independent, lower the thresholds to about 3.1% and 1.7%. The Morse factors are taken near the uncorrected thresholds and overstate the shift at the lower ones. Minimizing the energy with all four effects together gives about 2.7% and 1.9%. Either way, for these inputs the model keeps a Co monolayer in registry, while Ru leaves it. The printed count of two registered Co layers depends on keeping the monolayer Morse factor, so it does not establish that a second layer stays in registry.

## Numerical check

```python
"""Critical misfit of a Frenkel-Kontorova liner row.

Result under test: registry is the ground state while |f| < fc, where
fc = (2/pi)*sqrt(2*W/(k*a^2)) = 2/(pi*l0) and l0 = a*sqrt(k/(2*W)).
a: substrate period, b: natural liner spacing, f = (b-a)/a: misfit,
k: spring constant, W: barrier of the potential W*sin(pi*u/a)^2,
u: displacement from registry, xi = l0/pi: wall width in atoms.
Reduced units: lengths in a, energies in k*a^2, w = W/(k*a^2).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigvalsh_tridiagonal
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import ellipk, ellipe

PI = np.pi


def critical_misfit(w):
    return 2 / PI * np.sqrt(2 * w)


def bond(x, alpha):
    """Energy, slope and curvature; harmonic if alpha = 0, else Morse."""
    if alpha == 0:
        return 0.5 * x * x, x, np.ones_like(x)
    g = np.exp(-alpha * x)
    return (1 - g)**2 / (2 * alpha**2), (g - g * g) / alpha, 2 * g * g - g


def relaxed_wall(w, half, misfit=0.0, alpha=0.0, sign=1):
    """One wall on a ring of 2*half atoms, relaxed by Newton steps.

    Mirror symmetry about the central bond removes the sliding mode.
    sign = -1 treats negative misfit through the mirrored displacement.
    Returns the energy relative to registry, bonds, potential energy.
    """
    x = np.arange(half) + 0.5
    u = 2 / PI * np.arctan(np.exp(x * PI * np.sqrt(2 * w)))

    def differences(v):
        return np.concatenate(([2 * v[0] - 1], np.diff(v), [2 - 2 * v[-1]]))

    for _ in range(30):
        d = differences(u)
        _, slope, curv = bond(sign * (d - misfit), alpha)
        slope = sign * slope
        grad = slope[:-1] - slope[1:] + w * PI * np.sin(2 * PI * u)
        diag = curv[:-1] + curv[1:] + 2 * PI**2 * w * np.cos(2 * PI * u)
        diag[0] += curv[0]
        diag[-1] += curv[-1]
        off = -curv[1:-1]
        bands = np.vstack((np.append(0, off), diag, np.append(off, 0)))
        step = solve_banded((1, 1), bands, grad)
        u = u - step
    assert np.max(np.abs(step)) < 1e-10
    assert eigvalsh_tridiagonal(diag, off).min() > 0
    d = differences(u)
    bonds = np.concatenate((d[:1], d[1:-1], d[1:-1], d[-1:]))
    pot = 2 * w * np.sum(np.sin(PI * u)**2)
    here = bond(sign * (bonds - misfit), alpha)[0]
    registry = bond(np.array([-sign * misfit]), alpha)[0][0]
    return np.sum(here - registry) + pot, bonds, pot


# --- wall energy and its leading lattice correction ---
for l0 in (12.0, 24.0):
    w = 1 / (2 * l0**2)
    energy = relaxed_wall(w, int(10 * l0))[0]
    relative = energy / critical_misfit(w) - 1
    assert abs(relative * 72 * (l0 / PI)**2 + 1) < 0.1

# --- registry wins below the threshold and loses above it ---
w12 = 1 / (2 * 12.0**2)
fc12 = critical_misfit(w12)
sizes = list(range(4, 101, 4))
below = [relaxed_wall(w12, h, 0.99 * fc12)[0] for h in sizes]
above = [relaxed_wall(w12, h, 1.01 * fc12)[0] for h in sizes]
assert min(below) > 0 and min(above) < 0
assert np.all(np.diff(below[:12]) < 0)  # walls repel

# --- wall lattice above threshold against elliptic integrals ---
l0 = 60.0
w = 1 / (2 * l0**2)


def wall_spacing(m, length):
    return 2 * length * np.sqrt(m) * ellipk(m) / PI


for half in (40, 60, 100):
    n_atoms = 2 * half
    s_minus, s_mid, s_plus = [relaxed_wall(w, half + j)[0]
                              for j in (-1, 0, 1)]
    derivative = (s_plus - s_minus) / 4
    best_misfit = s_mid - n_atoms * derivative
    m = brentq(lambda t: wall_spacing(t, l0) - n_atoms, 1e-9, 1 - 1e-14)
    theory = critical_misfit(w) * ellipe(m) / np.sqrt(m)
    assert abs(best_misfit / theory - 1) < 5e-3
    assert abs(-derivative / (w * (1 / m - 1)) - 1) < 1e-2


# --- free ends: registry is metastable up to f = 1/l0 ---
def free_chain_extension(f, w, atoms=100, steps=40000):
    u = np.zeros(atoms)
    for _ in range(steps):
        strain = u[1:] - u[:-1] - f
        g = w * PI * np.sin(2 * PI * u)
        g[:-1] -= strain
        g[1:] += strain
        u -= 0.25 * g
    return u[-1] - u[0]


assert free_chain_extension(0.97 / 12, w12) < 1.0
assert free_chain_extension(1.03 / 12, w12) > 1.5

# --- fixed transverse strain: relief grows by the factor 1 + nu ---
_, bonds12, pot12 = relaxed_wall(w12, 120)


def plate_difference(f, nu):
    ex, ey = bonds12 - f, -f
    wall = np.sum(0.5 * (ex**2 + ey**2) + nu * ex * ey) + pot12
    return wall - len(bonds12) * (f**2 + nu * f**2)


for nu in (0.3, 0.5):
    f_plate = brentq(plate_difference, 0.2 * fc12, 2 * fc12, args=(nu,))
    assert abs(f_plate * (1 + nu) / fc12 - 1) < 3e-3

# --- two-component wall on the lowest-harmonic (111) potential ---
ANGLES = np.radians([90.0, 30.0, -30.0])
G = 4 * PI / np.sqrt(3) * np.column_stack((np.cos(ANGLES), np.sin(ANGLES)))
TOP = np.array([0.5, -1 / (2 * np.sqrt(3))])
HCP = np.array([0.5, 1 / (2 * np.sqrt(3))])


def surface(r):
    """Potential in units of the straight-path barrier; r has shape (n,2)."""
    phase = (r - TOP) @ G.T
    return (np.cos(phase).sum(axis=1) + 1.5) / 2, -np.sin(phase) @ G / 2


xs = np.linspace(0, 1, 21)
straight = surface(np.column_stack((xs, 0 * xs)))[0]
assert np.allclose(straight, np.sin(PI * xs)**2, atol=1e-12)
bridge_barrier = surface(HCP[None, :] / 2)[0][0]
assert abs(bridge_barrier - 0.25) < 1e-12


def split_factor(w, nu):
    """Energy of two partial walls over that of one straight-path wall."""
    stiff = np.array([1.0, (1 - nu) / 2])
    n = np.arange(-45, 45) + 0.5
    t = 2 / PI * np.arctan(np.exp(n * PI * np.sqrt(2 * w)))

    def total(flat):
        r = flat.reshape(-1, 2)
        d = np.diff(np.vstack((np.zeros(2), r, HCP)), axis=0)
        v, dv = surface(r)
        force = stiff * d
        grad = force[:-1] - force[1:] + w * dv
        return 0.5 * np.sum(stiff * d * d) + w * v.sum(), grad.ravel()

    fit = minimize(total, np.outer(t, HCP).ravel(), jac=True,
                   method="L-BFGS-B",
                   options=dict(maxiter=5000, maxfun=10000,
                                ftol=1e-14, gtol=1e-8))
    assert np.max(np.abs(fit.jac)) < 1e-5
    element = np.sqrt(np.sum(stiff * HCP**2))
    path = quad(lambda z: np.sqrt(2 * w * max(
        surface(z * HCP[None, :])[0][0], 0.0)), 0, 1)[0] * element
    assert 0.85 * path < fit.fun < 1.001 * path
    return 2 * fit.fun / critical_misfit(w)


# --- half-space under a sinusoidal tangential traction ---
X, Y = sp.symbols("x y", real=True)
Q, B, EY, NU = sp.symbols("q B E nu", positive=True)
airy = B * Y * sp.exp(-Q * Y) * sp.sin(Q * X)
biharmonic = (sp.diff(airy, X, 4) + 2 * sp.diff(airy, X, 2, Y, 2)
              + sp.diff(airy, Y, 4))
assert sp.simplify(biharmonic) == 0
s_xx = sp.diff(airy, Y, 2).subs(Y, 0)
s_yy = sp.diff(airy, X, 2).subs(Y, 0)
traction = sp.diff(airy, X, Y).subs(Y, 0)
strain_xx = (1 - NU**2) / EY * s_xx - NU * (1 + NU) / EY * s_yy
shift = sp.integrate(strain_xx, X)
assert sp.simplify(shift / traction - 2 * (1 - NU**2) / (EY * Q)) == 0


def compliance_factor(w, lam):
    """Trial-wall energy on a compliant substrate over the rigid value."""
    xi = 1 / (PI * np.sqrt(2 * w))

    def energy(s):
        elastic = quad(lambda q: 1 / np.cosh(PI * q * s / 2)**2
                       / (1 + lam * q), 0, 12 / s)[0] / (2 * PI)
        return elastic + 2 * s * w

    best = minimize_scalar(energy, bounds=(0.05 * xi, 3 * xi),
                           method="bounded")
    return best.fun / critical_misfit(w), best.x


assert abs(compliance_factor(w12, 0.0)[0] - 1) < 1e-5


def morse_factor(w, sign, alpha):
    """Critical misfit with Morse bonds over the continuum harmonic value."""
    fc = critical_misfit(w)
    root = brentq(lambda f: relaxed_wall(w, 60, f, alpha, sign)[0],
                  0.6 * fc, 1.4 * fc)
    return root / fc


assert abs(morse_factor(w12, 1, 1e-3) - 1) < 3e-3

# --- worked example: rough typical inputs for liners on Cu(111) ---
A_CU = 0.256        # nm
BARRIER = 0.20      # eV per atom, straight path
E_CU = 150.0        # GPa, plane-strain modulus
MORSE = 3.5         # Morse exponent times a
T_ROOM, T_USE = 298.0, 673.0   # K
EXP_CU = 17e-6      # 1/K
METALS = {
    "Co": dict(b=0.251, modulus=280.0, height=0.20, nu=0.5, exp=13e-6),
    "Ru": dict(b=0.271, modulus=520.0, height=0.21, nu=0.3, exp=7e-6),
}
for p in METALS.values():
    p["f"] = p["b"] / A_CU - 1
    p["c2d"] = p["modulus"] * p["height"]          # GPa nm = N/m
    area = np.sqrt(3) / 2 * (A_CU * 1e-9)**2
    p["ka2"] = p["c2d"] * area / const.e           # eV
    p["k"] = p["c2d"] * np.sqrt(3) / 2             # N/m
    w = BARRIER / p["ka2"]
    p["l0"] = 1 / np.sqrt(2 * w)
    p["xi"] = p["l0"] / PI
    p["width"] = p["xi"] * A_CU
    p["fc"] = critical_misfit(w)
    p["fms"] = 1 / p["l0"]
    p["es"] = p["fc"] * p["ka2"]
    p["relief"] = abs(p["f"]) * p["ka2"]
    p["net"] = p["es"] - p["relief"]
    p["drive"] = p["relief"] / p["es"]
    p["fdisc"] = relaxed_wall(w, 60)[0]
    assert abs(p["fdisc"] / p["fc"] - 1) < 0.01
    p["wmin"] = p["ka2"] * (PI * p["f"] / 2)**2 / 2
    p["plate"] = 1 / (1 + p["nu"])
    p["split"] = split_factor(w, p["nu"])
    p["lam"] = 2 * p["c2d"] / (E_CU * A_CU)
    p["comp"], p["trial"] = compliance_factor(w, p["lam"])
    p["morse"] = morse_factor(w, int(np.sign(p["f"])), MORSE)
    fixed = p["plate"] * p["split"] * p["morse"]
    p["fcorr"] = p["fc"] * fixed * p["comp"]
    p["dcorr"] = abs(p["f"]) / p["fcorr"]
    p["fhot"] = p["f"] + (p["exp"] - EXP_CU) * (T_USE - T_ROOM)
    p["nbare"] = int((p["fc"] / p["f"])**2)
    layers = 0
    while layers < 50:
        n = layers + 1
        limit = (critical_misfit(w / n) * fixed
                 * compliance_factor(w / n, n * p["lam"])[0])
        if limit < abs(p["f"]):
            break
        layers = n
    p["ncorr"] = layers


def show(label, key, unit, digits=3, scale=1.0):
    co, ru = [METALS[name][key] * scale for name in ("Co", "Ru")]
    print(f"{label}: Co {co:.{digits}f}, Ru {ru:.{digits}f} {unit}")


print(f"Cu(111) period a: {A_CU:.3f} nm")
print(f"straight-path barrier W: {BARRIER:.2f} eV/atom")
print(f"bridge barrier: {bridge_barrier * BARRIER:.3f} eV/atom")
print(f"Cu plane-strain modulus: {E_CU:.0f} GPa")
print(f"Morse exponent times a: {MORSE:.1f} (no unit)")
show("natural spacing b", "b", "nm")
show("in-plane modulus", "modulus", "GPa", 0)
show("layer height", "height", "nm", 2)
show("stiffness ratio nu", "nu", "(no unit)", 1)
show("misfit f", "f", "%", 2, 100)
show("layer stiffness C", "c2d", "N/m", 1)
show("spring constant k", "k", "N/m", 1)
show("k a^2", "ka2", "eV", 2)
show("l0 in atoms", "l0", "(no unit)", 2)
show("wall width xi in atoms", "xi", "(no unit)", 2)
show("wall width xi a", "width", "nm", 3)
show("wall energy per row", "es", "eV", 3)
show("misfit relief per row", "relief", "eV", 3)
show("net cost of one wall per row", "net", "eV", 3)
show("relief / wall energy", "drive", "(no unit)", 3)
show("critical misfit fc", "fc", "%", 2, 100)
show("fc from discrete chain", "fdisc", "%", 2, 100)
show("metastable limit", "fms", "%", 2, 100)
show("barrier needed for registry", "wmin", "eV/atom", 4)
show("factor, transverse strain", "plate", "(no unit)")
show("factor, partial walls", "split", "(no unit)")
show("compliance length / a", "lam", "(no unit)", 2)
show("factor, compliant Cu", "comp", "(no unit)")
show("compliant trial width in atoms", "trial", "(no unit)", 2)
show("factor, Morse bonds", "morse", "(no unit)")
show("critical misfit, product of factors", "fcorr", "%", 2, 100)
show("relief / cost, product of factors", "dcorr", "(no unit)", 2)
show("registered layers, bare rigid-film model", "nbare", "layers", 0)
show("registered layers, fixed Morse factor", "ncorr", "layers", 0)
print(f"temperature of use: {T_USE:.0f} K")
print(f"reference temperature: {T_ROOM:.0f} K")
print(f"Cu expansivity: {EXP_CU * 1e6:.0f} ppm/K")
show("liner expansivity", "exp", "ppm/K", 0, 1e6)
show("misfit at temperature of use, free Cu", "fhot", "%", 2, 100)
print(f"kT at use: {const.k * T_USE / const.e:.4f} eV")
for ratio in (1.001, 1.01, 1.1):
    m = brentq(lambda t: ellipe(t) / np.sqrt(t) - ratio, 0.1, 1 - 1e-13)
    spacing = wall_spacing(m, 1.0)
    print(f"wall spacing / l0 at f/fc = {ratio:.3f}: {spacing:.3f}")
print("all tests passed")
```

Running it gives:

```
Cu(111) period a: 0.256 nm
straight-path barrier W: 0.20 eV/atom
bridge barrier: 0.050 eV/atom
Cu plane-strain modulus: 150 GPa
Morse exponent times a: 3.5 (no unit)
natural spacing b: Co 0.251, Ru 0.271 nm
in-plane modulus: Co 280, Ru 520 GPa
layer height: Co 0.20, Ru 0.21 nm
stiffness ratio nu: Co 0.5, Ru 0.3 (no unit)
misfit f: Co -1.95, Ru 5.86 %
layer stiffness C: Co 56.0, Ru 109.2 N/m
spring constant k: Co 48.5, Ru 94.6 N/m
k a^2: Co 19.84, Ru 38.68 eV
l0 in atoms: Co 7.04, Ru 9.83 (no unit)
wall width xi in atoms: Co 2.24, Ru 3.13 (no unit)
wall width xi a: Co 0.574, Ru 0.801 nm
wall energy per row: Co 1.793, Ru 2.504 eV
misfit relief per row: Co 0.387, Ru 2.267 eV
net cost of one wall per row: Co 1.406, Ru 0.238 eV
relief / wall energy: Co 0.216, Ru 0.905 (no unit)
critical misfit fc: Co 9.04, Ru 6.47 %
fc from discrete chain: Co 9.01, Ru 6.46 %
metastable limit: Co 14.20, Ru 10.17 %
barrier needed for registry: Co 0.0093, Ru 0.1638 eV/atom
factor, transverse strain: Co 0.667, Ru 0.769 (no unit)
factor, partial walls: Co 0.527, Ru 0.538 (no unit)
compliance length / a: Co 2.92, Ru 5.69 (no unit)
factor, compliant Cu: Co 0.788, Ru 0.729 (no unit)
compliant trial width in atoms: Co 1.41, Ru 1.69 (no unit)
factor, Morse bonds: Co 1.254, Ru 0.878 (no unit)
critical misfit, product of factors: Co 3.14, Ru 1.72 %
relief / cost, product of factors: Co 0.62, Ru 3.41 (no unit)
registered layers, bare rigid-film model: Co 21, Ru 1 layers
registered layers, fixed Morse factor: Co 2, Ru 0 layers
temperature of use: 673 K
reference temperature: 298 K
Cu expansivity: 17 ppm/K
liner expansivity: Co 13, Ru 7 ppm/K
misfit at temperature of use, free Cu: Co -2.10, Ru 5.48 %
kT at use: 0.0580 eV
wall spacing / l0 at f/fc = 1.001: 3.424
wall spacing / l0 at f/fc = 1.010: 2.612
wall spacing / l0 at f/fc = 1.100: 1.755
all tests passed
```
